# Zero-Temperature Current Through a Single-Channel Oxide Filament: verification in Python

```python
# Result under test: zero-temperature current of a one-channel quantum point contact
#   I = (2e/(h alpha)) ln{[1+exp(alpha(beta e V-phi))]/[1+exp(-alpha(phi+(1-beta)e V))]}
# phi: barrier top above the zero-bias Fermi level (eV); V: bias (V);
# alpha = 2 pi/(hbar omega) (1/eV), omega: frequency of the inverted parabola;
# beta: share of the bias by which the left contact is raised; the right is lowered by 1-beta.
# Energies in eV, lengths in nm, currents in uA, conductances in uS.
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp, trapezoid
from scipy.linalg import eigh_tridiagonal
from scipy.special import expit, jn_zeros

G0 = 2 * sc.e**2 / sc.h * 1e6
mass = 1.0                                   # electron masses, rough
hb2m = sc.hbar**2 / (mass * sc.m_e) / sc.e * 1e18   # hbar^2/m in eV nm^2
fermi = 1.0                                  # reservoir Fermi energy above band bottom
beta = 0.5
phi_off, gap = 0.6, 0.8                      # high-resistance barrier and thickness
phi_on = -0.4
alpha = np.pi * gap / np.sqrt(2 * phi_off * hb2m)
hw = 2 * np.pi / alpha


def closed_current(V, phi, a=alpha, b=beta):
    return G0 / a * (np.logaddexp(0, a * (b * V - phi))
                     - np.logaddexp(0, -a * ((1 - b) * V + phi)))


def window_current(V, phi, a=alpha, b=beta):
    value = quad(lambda E: expit(a * (E - phi)), -(1 - b) * V, b * V,
                 epsabs=1e-13, epsrel=1e-11, limit=200)[0]
    return G0 * value


def tunnel_current(V, phi, a=alpha, b=beta):
    return G0 / a * np.exp(-a * phi) * (np.exp(a * b * V) - np.exp(-a * (1 - b) * V))


def wave_transmission(q, dq, reach):
    """Integrate psi'' = -q psi from an outgoing wave at +reach to -reach."""
    k, c = np.sqrt(q(reach)), dq(reach) / (4 * q(reach))
    psi = k**-0.5 + 0j
    start = np.concatenate([psi, (1j * k - c) * psi])

    def rhs(x, y):
        p, d = y.reshape(2, -1)
        return np.concatenate([d, -q(x) * p])

    sol = solve_ivp(rhs, (reach, -reach), start, method="DOP853",
                    rtol=1e-9, atol=1e-11)
    p, d = sol.y[:, -1].reshape(2, -1)
    k, c = np.sqrt(q(-reach)), dq(-reach) / (4 * q(-reach))
    incident = 0.5 * (p + (d + c * p) / (1j * k))
    return 1 / (k * abs(incident)**2)


def parabola_transmission(E, phi):
    eps = (np.asarray(E) - phi) / hw
    return wave_transmission(lambda x: x * x + 2 * eps,
                             lambda x: 2 * x + 0 * eps, 12.0)


def flattened_transmission(E, phi):
    """sech^2 barrier: same top and curvature, flat leads at the zero-bias band bottom."""
    E = np.asarray(E)
    top = phi + fermi
    scale = 4 * top / hw**2
    return wave_transmission(
        lambda u: scale * (E + fermi - top / np.cosh(u)**2),
        lambda u: scale * 2 * top * np.tanh(u) / np.cosh(u)**2 + 0 * E, 10.0)


nodes, weights = np.polynomial.legendre.leggauss(16)


def solved_current(V, phi, transmission):
    E = (beta - 0.5) * V + 0.5 * V * nodes
    return G0 * 0.5 * V * np.sum(weights * transmission(E, phi))


# Integral solution of psi'' + (xi^2 + 2 eps) psi = 0 on the rotated contour
mp.mp.dps = 30
eps0 = mp.mpf("0.3")
ray = mp.exp(-1j * mp.pi / 4)
s0 = mp.mpf("0.5") + 1j * eps0


def integral_wave(xi):
    xi = mp.mpf(xi)
    f = lambda v: v**(2j * eps0) * mp.exp(-v**4 / 4 + 1j * xi * ray * v * v)
    body = mp.quad(f, [mp.mpf(j) / 2 for j in range(13)])
    return mp.exp(-1j * xi**2 / 2) * 2 * ray**s0 * body


def asymptotic_wave(xi):
    xi = mp.mpf(xi)
    w = mp.exp(-1j * xi**2 / 2) * mp.gamma(s0) * mp.power(-1j * xi, -s0)
    if xi > 0:
        w += (mp.sqrt(4 * mp.pi) * ray * mp.power(2 * xi, s0 - 1)
              * mp.exp(1j * xi**2 / 2))
    return w


x0, step = mp.mpf("0.7"), mp.mpf("0.001")
mid = integral_wave(x0)
second = (integral_wave(x0 + step) - 2 * mid + integral_wave(x0 - step)) / step**2
assert abs(second + (x0**2 + 2 * eps0) * mid) < 1e-5 * abs(mid)
for xi in (-8, 8):   # next asymptotic term is a few parts in a thousand here
    full = integral_wave(xi)
    assert abs(asymptotic_wave(xi) / full - 1) < 0.01

# Transmission and current from the numerically solved wave equation
E_test = np.array([-0.2, 0.0, 0.3, 0.6, 0.9])
T_wave = parabola_transmission(E_test, phi_off)
T_formula = expit(alpha * (E_test - phi_off))
T_error = np.max(abs(T_wave / T_formula - 1))
assert T_error < 5e-4          # residual: finite matching distance
solved_off = solved_current(0.4, phi_off, parabola_transmission)
solved_on = solved_current(0.2, phi_on, parabola_transmission)
assert abs(solved_off / closed_current(0.4, phi_off) - 1) < 5e-4
assert abs(solved_on / closed_current(0.2, phi_on) - 1) < 5e-4

# Sum over the discrete wave numbers of a long periodic wire
wire = 2e5
k_low = np.sqrt(2 * (fermi - 0.2) / hb2m)
k_high = np.sqrt(2 * (fermi + 0.2) / hb2m)
k = 2 * np.pi / wire * np.arange(np.ceil(k_low * wire / (2 * np.pi)),
                                np.floor(k_high * wire / (2 * np.pi)) + 1)
speed = hb2m * k * sc.e / sc.hbar            # nm/s
counted = 2 * sc.e / wire * np.sum(
    speed * expit(alpha * (hb2m * k * k / 2 - fermi - phi_off))) * 1e6
assert abs(counted / closed_current(0.4, phi_off) - 1) < 1e-3

# Closed form, reversal, limits and bounds against quadrature
for phi in (-0.7, -0.1, 0.2, 0.9):
    for b in (0.0, 0.3, 0.5, 1.0):
        for V in (-0.8, 0.05, 1.1):
            I = window_current(V, phi, b=b)
            assert abs(closed_current(V, phi, b=b) - I) < 1e-8 * max(1, abs(I))
            assert abs(I + window_current(-V, phi, b=1 - b)) < 1e-8
for phi in (phi_off, phi_on):
    slope = window_current(1e-4, phi) / 1e-4
    assert abs(slope * (1 + np.exp(alpha * phi)) / G0 - 1) < 1e-5
for V in (0.1, 0.4, 0.8):
    ratio = window_current(V, phi_off) / tunnel_current(V, phi_off)
    assert 1 - np.exp(-alpha * (phi_off - beta * V)) <= ratio <= 1
for V in (0.1, 0.2, 0.4):
    deficit = G0 * V - window_current(V, phi_on)
    assert 0 <= deficit <= G0 / alpha * np.exp(alpha * (phi_on + (1 - beta) * V))
for b in (0.3, 0.7):
    I1, I2 = (window_current(V, 0.2, a=20.0, b=b) for V in (3.0, 3.2))
    assert abs((I2 - I1) / 0.2 / G0 - b) < 1e-4
    assert abs(I1 / (G0 * (b * 3.0 - 0.2)) - 1) < 1e-4

# Tunnelling exponent at the Fermi level from the barrier's geometry
action = 2 * quad(lambda x: np.sqrt(2 * phi_off * max(0, 1 - (2 * x / gap)**2) / hb2m),
                  -gap / 2, gap / 2)[0]
assert abs(action / (alpha * phi_off) - 1) < 1e-6

# Hard-wall circular section: radial eigenvalues against Bessel zeros
zeros = [jn_zeros(0, 1)[0], jn_zeros(1, 1)[0]]
count = 600
h = 1 / (count + 0.5)
r = (np.arange(count) + 0.5) * h
for order, zero in enumerate(zeros):
    diag = 2 / h**2 + order**2 / r**2
    off = -(r[:-1] + h / 2) / (h**2 * np.sqrt(r[:-1] * r[1:]))
    lowest = eigh_tridiagonal(diag, off, eigvals_only=True,
                              select="i", select_range=(0, 0))[0]
    assert abs(np.sqrt(lowest) / zero - 1) < 1e-3


def radius(phi):
    return zeros[0] * np.sqrt(hb2m / (2 * (phi + fermi)))


# Neglected effects
def warm_current(V, phi, kelvin):
    kT = sc.k * kelvin / sc.e
    E = np.linspace(-2.5, 2.5, 50001)
    diff = expit((beta * V - E) / kT) - expit((-(1 - beta) * V - E) / kT)
    return G0 * trapezoid(expit(alpha * (E - phi)) * diff, E)


assert abs(warm_current(0.4, phi_off, 10) / closed_current(0.4, phi_off) - 1) < 1e-3


def next_subband(V, phi):
    """Two degenerate modes; the same neck profile scales omega with the zero."""
    growth = zeros[1] / zeros[0]
    phi2 = (phi + fermi) * growth**2 - fermi
    return phi2, 2 * closed_current(V, phi2, a=alpha / growth)


permittivity = 6.0                           # high-frequency, rough
coulomb = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9   # eV nm
image = coulomb * np.log(2) / (permittivity * gap)
n = np.arange(1, 200001)
image_sum = -coulomb / (permittivity * gap) * np.sum((-1.0)**n / n)
assert abs(image_sum / image - 1) < 1e-4
breakdown = 1.0                              # MV/cm, rough
field = 0.4 / gap * 10                       # 1 V/nm = 10 MV/cm
kappa, hot_radius = 5.0, 5.0                 # W/(m K) and nm, rough
power = closed_current(0.2, phi_on) * 0.2    # uW
heating = power * 1e-6 / 2 / (2 * np.pi * kappa * hot_radius * 1e-9)
heat_quad = quad(lambda u: power * 1e-6 / 2 / (2 * np.pi * kappa * hot_radius * 1e-9),
                 0, 1)[0]                    # u = hot_radius / distance
shell = np.geomspace(hot_radius, 1e5 * hot_radius, 20001) * 1e-9
heat_shells = np.sum(power * 1e-6 / 2 * np.diff(shell)
                     / (kappa * 2 * np.pi * shell[:-1] * shell[1:]))
assert abs(heat_shells / heating - 1) < 1e-4 and abs(heat_quad / heating - 1) < 1e-9

print(f"conductance quantum 2e^2/h = {G0:.3f} uS")
print(f"input mass = {mass:.1f} m_e, Fermi energy = {fermi:.1f} eV, beta = {beta:.1f}")
print(f"input high-resistance barrier = {phi_off:.1f} eV, thickness = {gap:.1f} nm")
print(f"input low-resistance barrier = {phi_on:.1f} eV, same curvature")
print(f"alpha = {alpha:.3f} 1/eV, hbar omega = {hw:.4f} eV")
print(f"tunnelling exponent alpha*phi = {alpha * phi_off:.3f}, from action {action:.3f}")
print(f"largest relative error of T, formula against wave equation = {T_error:.1e}")
print(f"high-resistance I(0.4 V): wave equation {solved_off:.4f} uA, "
      f"state sum {counted:.4f} uA")
print(f"low-resistance I(0.2 V): wave equation {solved_on:.3f} uA")
for name, phi in (("high", phi_off), ("low", phi_on)):
    print(f"{name}-resistance neck radius = {radius(phi):.3f} nm")
    g = G0 / (1 + np.exp(alpha * phi))
    print(f"{name}-resistance zero-bias G = {g:.4f} uS, resistance = {1e3 / g:.2f} kohm")
for V in (0.1, 0.2, 0.4, 0.8):
    print(f"high-resistance V = {V:.1f} V: I = {closed_current(V, phi_off):.4f} uA, "
          f"tunnelling law = {tunnel_current(V, phi_off):.4f} uA")
for V in (0.1, 0.2, 0.4):
    print(f"low-resistance V = {V:.1f} V: I = {closed_current(V, phi_on):.3f} uA, "
          f"linear law = {G0 * V:.3f} uA")
for name, V, phi in (("high", 0.4, phi_off), ("low", 0.2, phi_on)):
    I = closed_current(V, phi)
    phi2, I2 = next_subband(V, phi)
    flat = solved_current(V, phi, flattened_transmission)
    print(f"{name}-resistance neglected effects at V = {V:.1f} V:")
    print(f"  I(300 K)/I(0 K) = {warm_current(V, phi, 300) / I:.4f}")
    print(f"  next subband bottom = {phi2:.3f} eV, adiabatic parabolic estimate of added current / I = {I2 / I:.2e}")
    print(f"  flattened (sech^2) barrier current / I = {flat / I:.3f}")
print(f"image lowering at mid-gap (relative permittivity {permittivity:.0f}) = {image:.3f} eV")
print(f"  high-resistance current factor at 0.4 V for a uniform lowering of phi by this amount = "
      f"{closed_current(0.4, phi_off - image) / closed_current(0.4, phi_off):.2f}")
print(f"field in gap at 0.4 V = {field:.1f} MV/cm, rough breakdown = {breakdown:.1f} MV/cm")
print(f"low-resistance power at 0.2 V = {power:.3f} uW")
print(f"heating inputs: conductivity {kappa:.0f} W/(m K), heated radius {hot_radius:.0f} nm")
print(f"temperature rise at that radius = {heating:.1f} K")
print("verified")
```

Printed output:

```
conductance quantum 2e^2/h = 77.481 uS
input mass = 1.0 m_e, Fermi energy = 1.0 eV, beta = 0.5
input high-resistance barrier = 0.6 eV, thickness = 0.8 nm
input low-resistance barrier = -0.4 eV, same curvature
alpha = 8.311 1/eV, hbar omega = 0.7560 eV
tunnelling exponent alpha*phi = 4.987, from action 4.987
largest relative error of T, formula against wave equation = 3.5e-05
high-resistance I(0.4 V): wave equation 0.3175 uA, state sum 0.3175 uA
low-resistance I(0.2 V): wave equation 14.901 uA
high-resistance neck radius = 0.371 nm
high-resistance zero-bias G = 0.5254 uS, resistance = 1903.31 kohm
low-resistance neck radius = 0.606 nm
low-resistance zero-bias G = 74.7893 uS, resistance = 13.37 kohm
high-resistance V = 0.1 V: I = 0.0540 uA, tunnelling law = 0.0544 uA
high-resistance V = 0.2 V: I = 0.1173 uA, tunnelling law = 0.1184 uA
high-resistance V = 0.4 V: I = 0.3175 uA, tunnelling law = 0.3234 uA
high-resistance V = 0.8 V: I = 1.6171 uA, tunnelling law = 1.7662 uA
low-resistance V = 0.1 V: I = 7.472 uA, linear law = 7.748 uA
low-resistance V = 0.2 V: I = 14.901 uA, linear law = 15.496 uA
low-resistance V = 0.4 V: I = 29.436 uA, linear law = 30.992 uA
high-resistance neglected effects at V = 0.4 V:
  I(300 K)/I(0 K) = 1.0749
  next subband bottom = 3.062 eV, adiabatic parabolic estimate of added current / I = 2.69e-05
  flattened (sech^2) barrier current / I = 0.807
low-resistance neglected effects at V = 0.2 V:
  I(300 K)/I(0 K) = 0.9973
  next subband bottom = 0.523 eV, adiabatic parabolic estimate of added current / I = 1.32e-01
  flattened (sech^2) barrier current / I = 1.004
image lowering at mid-gap (relative permittivity 6) = 0.208 eV
  high-resistance current factor at 0.4 V for a uniform lowering of phi by this amount = 5.20
field in gap at 0.4 V = 5.0 MV/cm, rough breakdown = 1.0 MV/cm
low-resistance power at 0.2 V = 2.980 uW
heating inputs: conductivity 5 W/(m K), heated radius 5 nm
temperature rise at that radius = 9.5 K
verified
```
